Pressure exponent of ultrathin silicon oxide growth from thickness per decade

**Problem**

An ultrathin oxide grows on silicon in dry oxygen. Its thickness x follows the rate law

dx/dt = k pⁿ exp(−x/L), with p = P/(1 Torr).

Here P is the oxygen pressure, L = 0.13 nm is a decay length, and k is the rate prefactor at 1 Torr. Two wafers are oxidised for the same time at the same temperature, starting from the same initial thickness x₀. Both k and L are taken to be independent of pressure. At late time, the wafer grown at ten times the pressure carries 0.15 nm more oxide. Find n, state when the result holds, and say what it reveals about the growth mechanism.

**A tempting solution**

The growth rate falls exponentially with thickness, so the thickness grows logarithmically:

x ≈ constant + L ln(pⁿ) = constant + nL ln p.

One decade of pressure is one step on the logarithmic axis. The thickness gain per decade is therefore nL, and

n = 0.15 nm / 0.13 nm = 1.15.

This is close to 1, which suggests that the growth rate is proportional to the concentration of oxygen molecules.

**Where it fails**

The first equation is sound at late time. The error is in the step after it. The logarithm is natural, so ln p increases by 1 when the pressure rises by a factor e. Over a decade it increases by ln 10 = 2.303. A check of units cannot reveal the missing factor, because it is a pure number. Putting the answer back into the law does: n = 1.15 would give a gain of 1.15 × 0.13 nm × 2.303 = 0.344 nm, not 0.15 nm.

**Solution**

To see when the logarithmic form applies, integrate the rate law. At constant pressure the variables separate:

exp(x/L) dx = k pⁿ dt.

Integrating from x₀ at time zero to x at time t gives

L [exp(x/L) − exp(x₀/L)] = k pⁿ t.

Divide by L, move the initial term to the right and take the logarithm:

x = L ln[exp(x₀/L) + k pⁿ t/L].

Write E = exp(x₀/L) and a = k pⁿ t/L, so that x = L ln(E + a). Since pⁿ = exp(n ln 10 · log₁₀ p), the derivative of a at fixed time is

∂a/∂log₁₀ p = n ln 10 · a.

The chain rule then gives

∂x/∂log₁₀ p = n L ln 10 · a/(E + a).

The last fraction equals 1 − E/(E + a), and E + a = exp(x/L). Therefore

∂x/∂log₁₀ p = n L ln 10 · {1 − exp[−(x − x₀)/L]}.

Late time means that the exponential in the braces is small. For the slope to lie within 1 % of n L ln 10, the grown thickness x − x₀ must exceed L ln 100 = 0.60 nm. When this condition holds over the whole decade, the gain Δx is approximately n L ln 10, and

n ≈ Δx/(L ln 10) = 0.15 nm/(0.13 nm × 2.303) = 0.15/0.2993 = 0.50.

The denominator, 0.299 nm, is the gain that n = 1 would produce. The stated gain is half of it. The pressure unit does not matter: changing it rescales p and k together, so that k pⁿ and both thicknesses stay the same, and the ratio of the two pressures is still ten.

**How late is late enough?**

Take T = 873 K, t = 600 s and x₀ = 0.30 nm, with final thicknesses x₁ = 1.00 nm at 1 Torr and x₂ = 1.15 nm at 10 Torr. Write the integrated law for each wafer and divide the second by the first. The factors k, t and L cancel:

10ⁿ = [exp(x₂/L) − exp(x₀/L)]/[exp(x₁/L) − exp(x₀/L)].

This inversion needs no late-time approximation. To compare it with the simple formula, take exp(x₂/L) and exp(x₁/L) out of the brackets:

10ⁿ = exp(Δx/L) · (1 − ε₂)/(1 − ε₁), with εᵢ = exp[−(xᵢ − x₀)/L].

The logarithm to base 10 is

n = Δx/(L ln 10) + log₁₀[(1 − ε₂)/(1 − ε₁)].

Here ε₁ = 0.00459 and ε₂ = 0.00145. For such small values the correction is close to (ε₁ − ε₂)/ln 10 = 0.0014, so n rises from 0.5011 to 0.5025. The correction is positive because the thinner oxide is further from the late-time limit. It is too small to matter in practice.

The prefactor follows from the 1 Torr wafer:

k = L [exp(x₁/L) − exp(x₀/L)]/t = 0.13 nm × (2191 − 10)/(600 s) = 0.473 nm/s.

Numerical integration of the rate law with this k and n = 0.5025 returns 1.00 nm and 1.15 nm.

The opposite limit is a ≪ E. Expanding the logarithm to first order in a/E gives

x − x₀ ≈ L a/E = k pⁿ t exp(−x₀/L).

Now the grown thickness itself scales as pⁿ, and the gain per decade is no longer a fixed length. After 1 s the example lies between the two limits, with a/E = 0.36 at 1 Torr and 1.15 at 10 Torr. The thicknesses are then 0.340 nm and 0.400 nm. The late-time formula would give n = 0.20, although the full inversion still gives 0.50. A gain per decade can therefore be converted with n L ln 10 only after the growth condition above has been checked.

**A check that does not need L**

The integrated law contains pressure and time only through the product s = pⁿ t. At fixed x₀, x is a function of s alone, and

∂x/∂log₁₀ p = n ln 10 · s dx/ds,
∂x/∂log₁₀ t = ln 10 · s dx/ds.

Their ratio is n at any time. The argument also holds for a rate pⁿ f(x) with another positive function f, because separation again gives an integral over x equal to pⁿ t. In the example, extending the 1 Torr growth from 600 s to 6000 s adds 0.299 nm. Comparing the two gains gives n ≈ 0.15/0.299 = 0.50. Gains over whole decades can replace the local slopes only where x is linear in ln s, as it is for the exponential law at late time. Starting from 1 s, the ratio of decade gains is 0.37. For f proportional to 1/x it is about 0.36 even at late time. The ratio of local slopes remains n in both cases. The time series also supplies L, since its late-time gain per decade is L ln 10.

The ratio loses this meaning if a second growth channel has a different pressure dependence. At late time a ≫ E, so x ≈ L ln a and the model's growth rate is L/t, or 2.2 × 10⁻⁴ nm/s at 600 s. Adding a channel proportional to p, with the comparable rate 2.0 × 10⁻⁴ nm/s at 1 Torr, raises the ratio of slopes at 1 Torr to 0.68. That number is a mixture of the exponents 0.50 and 1.

**Uncertainty**

Since n is proportional to Δx/L, independent small errors combine as

(δn/n)² = (δΔx/Δx)² + (δL/L)².

For assumed standard errors of 0.010 nm in the gain and 0.005 nm in L, the relative errors are 0.067 and 0.038. Their root sum of squares is 0.077, so δn = 0.039 and

n = 0.50 ± 0.04.

Here L is an unknown but common value for both wafers. A difference in L between the two runs acts more strongly. At late time x ≈ L ln(k pⁿ t/L), so at fixed k, p and t

∂x/∂L = ln(k pⁿ t/L) − 1 = x/L − 1.

For the 1.15 nm oxide this derivative is 7.8. If L is 1 % larger in the 10 Torr run alone, the thickness rises by 7.8 × 0.0013 nm = 0.010 nm, and the inferred n rises by 0.034. The small change is amplified because the thickness is almost nine decay lengths.

**What an exponent near one half can mean**

Suppose oxygen molecules adsorb by splitting into two atoms, each needing a vacant site. If adsorption and desorption are in equilibrium and θ is the fraction of occupied sites, the balance is

K P (1 − θ)² = θ², or θ/(1 − θ) = (K P)^(1/2),

where K is the equilibrium constant. Taking logarithms and differentiating gives

dθ/[θ(1 − θ)] = ½ d ln P.

Multiplying by 1 − θ leaves

d ln θ/d ln P = (1 − θ)/2.

If the growth rate is proportional to θ, its local pressure exponent is 0.495 at θ = 0.01, 0.45 at θ = 0.10 and 0.25 at θ = 0.50. The inferred value fits this picture at low coverage. These are local exponents, however, while two wafers give an average over a decade in which the coverage itself rises. If the coverage is 1 % at the logarithmic middle of the decade, the average is 0.49; if it is 10 % there, the average is 0.45. An uncertainty of 0.04 does not clearly separate these two cases. A coverage of 10 % already at 1 Torr would give 0.41, about two standard errors below the inferred value.

Nor do two pressures establish a power law. Replace pⁿ by a factor proportional to 1 + bp, the sum of a pressure-independent part and a part linear in pressure. It gives the same two thicknesses if k is rescaled to preserve the 1 Torr rate and

(1 + 10b)/(1 + b) = 10ⁿ = 3.18.

Solving for b gives b = (3.18 − 1)/(10 − 3.18) = 0.32. Neither part has an exponent of one half, yet the average over this decade does. A third wafer at 100 Torr, with the same time, temperature and initial thickness, separates the laws: the power law predicts 1.30 nm and the rival law 1.42 nm. The difference of 0.12 nm is well above the assumed error of 0.010 nm in a gain.

**The numbers beside a real oxidation**

The temperature and pressures are meant to resemble low-pressure dry oxidation of silicon. The rate law is a model, and the decay length and thicknesses are chosen, not measured. Real runs do not share an identical temperature. At late time x contains L ln k, so a thermally activated k with activation energy Eₐ gives δx ≈ L Eₐ δT/(k_B T²). With a rough assumed Eₐ = 1 eV, a 10 Torr run that is 2 K hotter gains 0.004 nm, which raises n by 0.013. A run 10 s longer raises n by 0.007. A parallel linear channel, assumed to be 0.1 nm/h at 760 Torr and proportional to pressure, changes n by less than 0.001. So does an initial oxide 0.1 nm thicker on the 10 Torr wafer. Among the effects sized in this paragraph and the 1 % change of L between runs considered earlier, the change of L is the largest for the assumed Eₐ = 1 eV. The temperature effect grows in proportion to Eₐ: it is 0.026 at 2 eV and overtakes the 0.034 above about 2.6 eV. If the rate at x₀ rather than k is held fixed while L changes, the effect of L falls to 0.024. A stronger second channel, such as the one used above to test the ratio of slopes, would matter far more.

The supply of gas to the surface is not the limit in this example. At 1 Torr, kinetic theory gives 2.1 × 10²⁰ O₂ molecules arriving per cm² and second, while the initial growth consumes 1.0 × 10¹⁴, a fraction of 5 × 10⁻⁷.

Finally, for an oxide density of roughly 2.2 g/cm³, 0.15 nm contains 3.3 × 10¹⁴ SiO₂ units per cm². This is about half the number of silicon atoms in one Si(100) surface layer. The gain must therefore be read as an average over the measured area, not as the height of a complete added layer. The numerical output below lists the main values used here.

Computed values

```
Decay length L = 0.13 nm; gain per decade = 0.15 nm
L ln10 (gain per decade if n = 1) = 0.2993 nm
Gain per decade if n = 0.5 = 0.1497 nm
n, late-time formula = 0.5011
Wrong value if ln10 is omitted = 1.154
Temperature = 873 K; time = 600 s; x0 = 0.30 nm
Thickness at 1 Torr = 1.00 nm; at 10 Torr = 1.15 nm
n, full inversion = 0.5025
Prefactor k at 1 Torr = 0.4726 nm/s
Integrated thickness, 1 Torr = 1.000000 nm
Integrated thickness, 10 Torr = 1.150000 nm
exp(-(x1-x0)/L) at 1 Torr = 0.00459
exp(-(x2-x0)/L) at 10 Torr = 0.00145
Growth needed for 1 % slope bias = 0.599 nm
True n = 0.5 test: simple 0.4986, full 0.5000
After 1 s: x(1 Torr) = 0.3401 nm, x(10 Torr) = 0.3995 nm
After 1 s: simple n = 0.198, full n = 0.5025
Gain per decade of time at 1 Torr = 0.2988 nm
Pressure slope / time slope, model = 0.5025
Added test channel at 1 Torr = 2.0e-04 nm/s
Pressure slope / time slope with it = 0.677
Assumed errors: gain 0.010 nm, L 0.005 nm
Error of n: formula 0.0386, sampling 0.0387
Dissociative adsorption order at coverage 0.01 = 0.495
Dissociative adsorption order at coverage 0.10 = 0.450
Dissociative adsorption order at coverage 0.50 = 0.250
Rival law 1 + b p: b = 0.3197 per Torr
100 Torr thickness: power law 1.3003 nm, rival 1.4178 nm
Gain 10 to 100 Torr: power law 0.1503 nm, rival 0.2678 nm
Rough assumptions: Ea = 1.0 eV, linear channel = 0.1 nm/h at 760 Torr
Effect, linear channel: gain +0.00010 nm, n +0.00033
Effect, 2 K mismatch: gain +0.00394 nm, n +0.01318
Effect, 10 s mismatch: gain +0.00215 nm, n +0.00717
Effect, x0 larger by 0.1 nm: gain +0.00022 nm, n +0.00073
Effect, L larger by 1 %: gain +0.01019 nm, n +0.03405
Initial growth rate at 1 Torr = 0.0470 nm/s
O2 arrival at 1 Torr = 2.10e+20 per cm2 s
O2 consumption at start = 1.04e+14 per cm2 s
Fraction of arriving O2 consumed = 4.9e-07
SiO2 units in 0.15 nm = 3.31e+14 per cm2
Si(100) surface atoms = 6.78e+14 per cm2
Ratio of these densities = 0.49
```
